# Depletion curvature and the lowest electron subband at a (100) silicon surface: test program

```python
"""Lowering of the lowest (100) silicon subband by depletion curvature.

Result under test: in V(z) = e F z - e^2 N z^2 / (2 eps), with a hard wall
at z = 0, the first-order shift from the straight well e F z is
    dE = -4 N E0^2 / (15 eps F^2),  E0 = a (hbar^2 e^2 F^2 / 2m)^(1/3).
F: surface field in silicon; N: acceptor density; eps: permittivity;
m: mass normal to the surface; a: minus the first zero of Ai.
Internal units: eV, nm, V; densities in nm^-3 or nm^-2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy

# Physical constants in eV, nm and V
KINETIC = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18   # hbar^2/(2 m0), eV nm^2
E_OVER_EPS0 = sc.e / sc.epsilon_0 * 1e9             # V nm

# Chosen conditions and rough typical material parameters
FIELD = 0.5 * 0.1          # 0.5 MV/cm in V/nm
DOPING = 1e18 * 1e-21      # 1e18 cm^-3 in nm^-3
TEMPERATURE = 300.0
EPS_SI, EPS_OX = 11.7, 3.9
MASS_L, MASS_T = 0.916, 0.19
GAP = 1.12                 # eV
VALENCE_DOS = 3e19 * 1e-21  # nm^-3
INTRINSIC = 1e10 * 1e-21    # nm^-3
BARRIER, MASS_OX = 3.1, 0.5

KT = sc.k * TEMPERATURE / sc.e
AIRY_ZEROS = -ai_zeros(15)[0]
A0 = AIRY_ZEROS[0]


def length_scale(field, mass):
    return (KINETIC / (mass * field)) ** (1 / 3)


def straight_level(field, mass):
    return A0 * field * length_scale(field, mass)


def first_order(field, doping, mass):
    """Derived closed formula, in eV."""
    energy = straight_level(field, mass)
    return -4 * doping * E_OVER_EPS0 * energy**2 / (15 * EPS_SI * field**2)


STEP = 0.01
GRID = np.arange(4001) * STEP


def potential(field, doping):
    """Integrate the acceptor charge twice; zero doping gives a straight well."""
    slope = E_OVER_EPS0 * doping / EPS_SI
    charge = np.where(field - slope * GRID > 0, slope, 0.0)
    local_field = field - cumulative_trapezoid(charge, GRID, initial=0)
    return cumulative_trapezoid(local_field, GRID, initial=0)


def solve(field, doping, mass, states=1):
    hop = KINETIC / (mass * STEP**2)
    diagonal = 2 * hop + potential(field, doping)[1:-1]
    off = -hop * np.ones(len(diagonal) - 1)
    return eigh_tridiagonal(diagonal, off, select="i",
                            select_range=(0, states - 1))


def numerical_shift(field, doping, mass):
    return solve(field, doping, mass)[0][0] - solve(field, 0.0, mass)[0][0]


# Straight well and its moments
scale = length_scale(FIELD, MASS_L)
level = straight_level(FIELD, MASS_L)
level_t = straight_level(FIELD, MASS_T)


def density(x):
    return airy(x - A0)[0] ** 2


norm = quad(density, 0, 20, epsabs=1e-13)[0]
x1 = quad(lambda x: x * density(x), 0, 20, epsabs=1e-13)[0] / norm
x2 = quad(lambda x: x * x * density(x), 0, 20, epsabs=1e-13)[0] / norm
x_inverse = quad(lambda x: density(x) / x, 0, 20, epsabs=1e-13)[0] / norm
assert abs(x1 - 2 * A0 / 3) < 1e-8
assert abs(x2 - 8 * A0**2 / 15) < 1e-8
for mass in (MASS_L, MASS_T):
    # grid error of the second-difference operator is below 1e-6 eV
    assert abs(solve(FIELD, 0.0, mass)[0][0]
               - straight_level(FIELD, mass)) < 2e-6
assert level < level_t

# Depletion potential from charge against the parabola
width = EPS_SI * FIELD / (E_OVER_EPS0 * DOPING)
curvature = E_OVER_EPS0 * DOPING / (2 * EPS_SI)
inside = GRID < width - STEP
parabola = FIELD * GRID - curvature * GRID**2
assert np.max(np.abs(potential(FIELD, DOPING) - parabola)[inside]) < 1e-10

# First-order shift, full shift and second-order sum over states
shift1 = first_order(FIELD, DOPING, MASS_L)
shift_full = numerical_shift(FIELD, DOPING, MASS_L)
energies, vectors = solve(FIELD, 0.0, MASS_L, states=15)
change = (potential(FIELD, DOPING) - potential(FIELD, 0.0))[1:-1]
elements = vectors.T @ (change * vectors[:, 0])
assert abs(elements[0] / shift1 - 1) < 1e-3
shift2 = -np.sum(elements[1:] ** 2 / (energies[1:] - energies[0]))
# what remains is third order, a small fraction of the second-order term
assert abs(shift_full - shift1 - shift2) < 0.2 * abs(shift2)
for case in ((FIELD, DOPING, MASS_L), (2 * FIELD, DOPING, MASS_L),
             (FIELD, DOPING / 2, MASS_L), (FIELD, DOPING, MASS_T)):
    excess = numerical_shift(*case) / first_order(*case) - 1
    assert 0 < excess < 0.05   # below first order, by a few per cent at most
half_rest = (numerical_shift(FIELD, DOPING / 2, MASS_L)
             - first_order(FIELD, DOPING / 2, MASS_L))
rest_ratio = (shift_full - shift1) / half_rest
assert 3.8 < rest_ratio < 4.5
assert 0.0015 < -shift1 < 0.0025

# Band bending with the hole tail, and electron density in the subbands
bending = FIELD * width / 2 + KT
charge_integral = quad(lambda p: 1 - np.exp(-p / KT), 0, bending)[0]
assert abs(np.sqrt(4 * curvature * charge_integral) / FIELD - 1) < 1e-6
strong_bending = 2 * KT * np.log(DOPING / INTRINSIC)
strong_field = np.sqrt(4 * curvature * (strong_bending - KT))
assert FIELD < strong_field


def sheet_dos(mass):
    """States per eV and nm^2 in one valley, both spins."""
    return mass / (2 * np.pi * KINETIC)


side, top = 400.0, 1.0
n = np.arange(-400, 401)
mode_energy = KINETIC / MASS_T * (2 * np.pi / side) ** 2 * (
    n[:, None] ** 2 + n[None, :] ** 2)
counted = 2 * np.count_nonzero(mode_energy < top) / side**2
assert abs(counted / (sheet_dos(MASS_T) * top) - 1) < 0.02

edge_above_fermi = GAP - KT * np.log(VALENCE_DOS / DOPING) - bending
electrons = 0.0
for valleys, normal, planar in (
        (2, MASS_L, MASS_T), (4, MASS_T, np.sqrt(MASS_L * MASS_T))):
    ladder = AIRY_ZEROS * FIELD * length_scale(FIELD, normal)
    electrons += valleys * sheet_dos(planar) * KT * np.sum(
        np.exp(-(edge_above_fermi + ladder) / KT))
acceptors = DOPING * width
assert electrons < 1e-3 * acceptors

# Image energy at a thick oxide; law checked from the interface charge
COULOMB = E_OVER_EPS0 / (4 * np.pi)   # e^2/(4 pi eps0), eV nm
image_strength = COULOMB * (EPS_SI - EPS_OX) / (
    4 * EPS_SI * (EPS_SI + EPS_OX))


def image_from_interface(distance):
    """Half the electron's energy in the field of the interface charge."""
    def ring(s):
        # normal field of the screened electron, in units e/(4 pi eps0)
        normal = -1 / (EPS_SI * distance**2 * (1 + s * s) ** 1.5)
        # sheet field that makes the normal displacement continuous
        sheet = normal * (EPS_OX - EPS_SI) / (EPS_SI + EPS_OX)
        charge = sheet / (2 * np.pi)   # surface charge in units of e
        return charge * 2 * np.pi * s * distance / np.sqrt(1 + s * s)
    return 0.5 * COULOMB * quad(ring, 0, np.inf)[0]


for distance in (0.7, 2.0):
    assert abs(image_from_interface(distance) * distance
               / image_strength - 1) < 1e-6
image_shift = image_strength * x_inverse / scale


# Penetration into a flat oxide barrier
def decay(energy):
    return np.sqrt(MASS_OX * (BARRIER - energy) / KINETIC)


def mismatch(energy):
    value, slope = airy(-energy / (FIELD * scale))[:2]
    return slope / scale - MASS_L / MASS_OX * decay(energy) * value


penetration_shift = brentq(mismatch, level - 0.02, level) - level
depth = MASS_OX / (MASS_L * decay(level))
assert abs(penetration_shift / (-FIELD * depth) - 1) < 0.02

# Further neglected effects
spacing = DOPING ** (-1 / 3)
acceptor_energy = COULOMB / (EPS_SI * spacing)
population_gain = np.exp(-shift1 / KT) - 1
above_bulk_valence = GAP - bending + level
assert above_bulk_valence > 0 and bending < GAP


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Surface field F", FIELD * 10, "MV/cm")
show("Acceptor density N", DOPING * 1e21, "cm^-3")
show("Temperature", TEMPERATURE, "K")
show("Relative permittivity, silicon", EPS_SI)
show("Relative permittivity, oxide", EPS_OX)
show("Longitudinal mass", MASS_L, "m0")
show("Transverse mass", MASS_T, "m0")
show("hbar^2/(2 m0)", KINETIC, "eV nm^2", 5)
show("Minus first Airy zero a", A0, "", 6)
show("Airy length L", scale * 1, "nm")
show("Straight-well level E0", level * 1e3, "meV", 5)
show("Second level of same ladder",
     AIRY_ZEROS[1] * FIELD * scale * 1e3, "meV", 5)
show("Lowest level with transverse mass", level_t * 1e3, "meV", 5)
show("Mean distance <z>", x1 * scale, "nm")
show("Mean square <z^2>", x2 * scale**2, "nm^2")
show("Depletion width W", width, "nm")
show("Coefficient eN/(2 eps)", curvature * 1e3, "mV/nm^2")
show("Field drop at <z>, fraction of F", x1 * scale / width * 100, "%", 3)
show("First-order shift", shift1 * 1e3, "meV")
show("First-order shift / E0", shift1 / level * 100, "%", 3)
show("Second-order shift, 14 excited states", shift2 * 1e3, "meV", 3)
show("Full numerical shift", shift_full * 1e3, "meV")
show("Remainder ratio, N to N/2", rest_ratio, "", 3)
show("First-order shift, transverse mass",
     first_order(FIELD, DOPING, MASS_T) * 1e3, "meV")
show("First-order shift at twice the field",
     first_order(2 * FIELD, DOPING, MASS_L) * 1e3, "meV")
show("Assumed band gap", GAP, "eV")
show("Assumed valence-band density of states", VALENCE_DOS * 1e21, "cm^-3")
show("Assumed intrinsic density", INTRINSIC * 1e21, "cm^-3")
show("Band bending", bending, "V", 3)
show("Band bending at strong inversion", strong_bending, "V", 3)
show("Depletion field at strong inversion", strong_field * 10, "MV/cm", 3)
show("Electron sheet density", electrons * 1e14, "cm^-2", 2)
show("Acceptor sheet density N W", acceptors * 1e14, "cm^-2", 3)
show("Mean inverse distance <1/z>", x_inverse / scale, "nm^-1", 3)
show("Image shift, thick oxide", image_shift * 1e3, "meV", 3)
show("Assumed oxide barrier", BARRIER, "eV")
show("Assumed oxide mass", MASS_OX, "m0")
show("Penetration length delta", depth, "nm", 3)
show("Oxide penetration shift", penetration_shift * 1e3, "meV", 3)
show("Mean acceptor spacing", spacing, "nm", 3)
show("Coulomb energy at that spacing", acceptor_energy * 1e3, "meV", 3)
show("Thermal energy kT", KT * 1e3, "meV", 3)
show("Population gain from first-order shift", population_gain * 100, "%", 2)
show("Level above bulk valence edge", above_bulk_valence, "eV", 3)
print("every check passed")
```

It prints:

```
Surface field F: 0.5 MV/cm
Acceptor density N: 1e+18 cm^-3
Temperature: 300 K
Relative permittivity, silicon: 11.7
Relative permittivity, oxide: 3.9
Longitudinal mass: 0.916 m0
Transverse mass: 0.19 m0
hbar^2/(2 m0): 0.0381 eV nm^2
Minus first Airy zero a: 2.33811
Airy length L: 0.9405 nm
Straight-well level E0: 109.95 meV
Second level of same ladder: 192.23 meV
Lowest level with transverse mass: 185.74 meV
Mean distance <z>: 1.466 nm
Mean square <z^2>: 2.579 nm^2
Depletion width W: 32.33 nm
Coefficient eN/(2 eps): 0.7733 mV/nm^2
Field drop at <z>, fraction of F: 4.53 %
First-order shift: -1.994 meV
First-order shift / E0: -1.81 %
Second-order shift, 14 excited states: -0.0374 meV
Full numerical shift: -2.033 meV
Remainder ratio, N to N/2: 4.1
First-order shift, transverse mass: -5.691 meV
First-order shift at twice the field: -1.256 meV
Assumed band gap: 1.12 eV
Assumed valence-band density of states: 3e+19 cm^-3
Assumed intrinsic density: 1e+10 cm^-3
Band bending: 0.834 V
Band bending at strong inversion: 0.952 V
Depletion field at strong inversion: 0.535 MV/cm
Electron sheet density: 3.5e+07 cm^-2
Acceptor sheet density N W: 3.23e+12 cm^-2
Mean inverse distance <1/z>: 0.888 nm^-1
Image shift, thick oxide: 13.7 meV
Assumed oxide barrier: 3.1 eV
Assumed oxide mass: 0.5 m0
Penetration length delta: 0.0871 nm
Oxide penetration shift: -4.33 meV
Mean acceptor spacing: 10 nm
Coulomb energy at that spacing: 12.3 meV
Thermal energy kT: 25.9 meV
Population gain from first-order shift: 8 %
Level above bulk valence edge: 0.396 eV
every check passed
```
